\section*{Subbands of a Circular Nanowire and Their Twofold Orbital Degeneracy}

\section{A thin ring}

Let an electron of effective mass $m^*$ move on a thin ring of radius $R$, with the angle $\phi$ as its one coordinate. Its Hamiltonian is $-(\hbar^2/2m^*R^2)\,d^2/d\phi^2$. The function $e^{im\phi}$ is an eigenfunction, and it returns to its own value after a full turn if $m$ is an integer. The energies are
\begin{equation}
E_m^{\rm ring}=\frac{\hbar^2m^2}{2m^*R^2},\qquad m=0,\pm1,\pm2,\dots
\end{equation}
The energy contains $m^2$, so clockwise and anticlockwise motion cost the same. The state $m=0$ has no partner, because reversing its rotation gives the same state back.

A solid wire adds radial and axial motion. The pairing survives, but the numbers $m^2$ are replaced by squared zeros of Bessel functions.

\section{The wire and its separation}

The wire is infinitely long, with axis $z$ and circular radius $R$. The potential is zero inside, and the wave function vanishes at $r=R$ (a hard wall). The mass is the same in all directions. One electron in one valley is treated, and spin enters as a factor of two in the counting. Inside the wire
\begin{equation}
-\frac{\hbar^2}{2m^*}\left(\partial_r^2+\frac1r\partial_r+\frac1{r^2}\partial_\phi^2+\partial_z^2\right)\psi=E\psi .
\end{equation}
Insert $\psi=e^{ik_zz}e^{im\phi}f(r)$, with integer $m$ as on the ring. The derivatives give $\partial_z^2\to-k_z^2$ and $\partial_\phi^2\to-m^2$. With
\begin{equation}
E=\frac{\hbar^2}{2m^*}(k^2+k_z^2)
\end{equation}
the radial equation is
\begin{equation}
f''+\frac1rf'+\left(k^2-\frac{m^2}{r^2}\right)f=0. \label{radial}
\end{equation}

The constant $k^2$ is positive. To see this, multiply $-\nabla_\perp^2\chi=k^2\chi$, with $\chi=e^{im\phi}f$, by $\chi^*$ and integrate by parts over the cross-section. The boundary term vanishes at the wall, which leaves $\int|\nabla_\perp\chi|^2=k^2\int|\chi|^2$. The left side could be zero for a constant $\chi$ alone, and a constant that vanishes at the wall is zero everywhere.

\section{Regular solutions and the wall}

Equation (\ref{radial}) contains $m^2$, so take $m\ge0$ for the moment. With $x=kr$ it reads
\begin{equation}
x(xf')'+(x^2-m^2)f=0. \label{bessel}
\end{equation}
Try $f=\sum_s c_sx^{m+2s}$. The coefficient of $x^{m+2s}$ gives
\begin{equation}
[(m+2s)^2-m^2]c_s+c_{s-1}=0,\qquad c_s=-\frac{c_{s-1}}{4s(s+m)} .
\end{equation}
The choice $c_0=1/(2^mm!)$ produces the Bessel function
\begin{equation}
J_m(x)=\sum_{s=0}^\infty\frac{(-1)^s}{s!\,(s+m)!}\left(\frac x2\right)^{2s+m}. \label{series}
\end{equation}

A second independent solution behaves near the axis as $x^{-m}$ for $m\ge1$ and as $\ln x$ for $m=0$. The first cannot be normalized, since $\int r^{-2m}r\,dr$ diverges at $r=0$. The logarithm can be normalized, but the flux of its gradient through a small circle is $2\pi r\cdot(1/r)=2\pi$. Its Laplacian therefore contains a point source on the axis, which the Schr\"odinger equation of an empty wire does not have. Both are rejected.

The wall requires $J_m(kR)=0$. There are infinitely many solutions: $u=\sqrt x\,f$ obeys
\begin{equation}
u''+\left(1+\frac{1/4-m^2}{x^2}\right)u=0,
\end{equation}
and at large $x$ the bracket exceeds $1/4$, so by Sturm's comparison theorem $u$ has a zero between successive zeros of $\sin(x/2)$. Let $j_{|m|,n}$ be the $n$-th positive zero of $J_{|m|}$. Then
\begin{equation}
\boxed{E_{mn}(k_z)=E_R\,j_{|m|,n}^2+\frac{\hbar^2k_z^2}{2m^*},\qquad E_R=\frac{\hbar^2}{2m^*R^2}} \label{result}
\end{equation}
For each $m$ the radial functions form a complete Sturm--Liouville set, and the $e^{im\phi}$ are complete in angle, so no transverse state is missing.

The ring gives a lower bound. For $0<x<m$, equation (\ref{bessel}) says that $x(xf')'=(m^2-x^2)f$. The series starts positive and rising, and the right side keeps it rising up to $x=m$. Hence $j_{m,1}>m$: a wire level lies above the ring level of the same $m$ and $R$, because the radial motion adds kinetic energy and the angular term $m^2/r^2$ exceeds $m^2/R^2$ everywhere inside the wire.

\section{Two recurrences and the normalization}

Divide (\ref{series}) by $x^m$, differentiate, and shift the summation index by one; multiply by $x^m$ and differentiate for the second relation:
\begin{equation}
(x^{-m}J_m)'=-x^{-m}J_{m+1},\qquad (x^mJ_m)'=x^mJ_{m-1}.
\end{equation}
Writing out the derivatives gives
\begin{align}
J_m'&=\frac mxJ_m-J_{m+1}, \label{down}\\
J_m'&=-\frac mxJ_m+J_{m-1}, \label{up}
\end{align}
and their difference is
\begin{equation}
J_{m-1}+J_{m+1}=\frac{2m}{x}J_m. \label{rec}
\end{equation}

For the normalization, multiply (\ref{bessel}) by $2f'$, with $f=J_m$:
\begin{equation}
\frac{d}{dx}(xf')^2+(x^2-m^2)\frac{d}{dx}f^2=0.
\end{equation}
Integrate from $0$ to a zero $j$, using parts in the second term. The boundary term $(x^2-m^2)f^2$ vanishes at $j$ because $f=0$, and at the origin because $m=0$ or $f(0)=0$. Thus
\begin{equation}
j^2J_m'(j)^2=2\int_0^jxJ_m^2\,dx .
\end{equation}
By (\ref{down}), $J_m'(j)=-J_{m+1}(j)$. With $x=jr/R$,
\begin{equation}
\int_0^RJ_m^2(jr/R)\,r\,dr=\frac{R^2}{2}J_{m+1}(j)^2 .
\end{equation}
Including the angle, the normalized transverse state is
\begin{equation}
\chi_{mn}=\frac{J_{|m|}(j_{|m|,n}r/R)\,e^{im\phi}}{\sqrt\pi\,R\,|J_{|m|+1}(j_{|m|,n})|}.
\end{equation}

\section{Which states are twofold}

Reflection in a plane through the axis takes $\phi$ to $-\phi$. It leaves the Hamiltonian unchanged and turns $e^{im\phi}$ into $e^{-im\phi}$. For $m\ne0$ these functions are orthogonal, since $\int_0^{2\pi}e^{-2im\phi}d\phi=0$. They are two states with one energy. For $m=0$ reflection returns the same state. The real combinations $\cos m\phi$ and $\sin m\phi$ describe the same pair.

Thus each level with $|m|\ge1$ is at least twofold and each $m=0$ level is at least single. A flat potential is not needed: a central potential $U(r)$ adds $-2m^*U/\hbar^2$ to the bracket in (\ref{radial}), which still contains $m^2$. The energies change and the pairs remain.

Higher degeneracy would need a common zero of two Bessel functions of different order. Suppose first that $J_m(x)=J_{m+1}(x)=0$ at some $x>0$. Then (\ref{down}) gives $J'_m(x)=0$, and a solution of a second-order equation whose value and slope both vanish is zero everywhere, which $J_m$ is not. If $J_m$ and $J_{m+2}$ vanish together, (\ref{rec}) makes $J_{m+1}$ vanish too, and the same contradiction follows.

For orders further apart, repeated use of (\ref{rec}) gives $J_{m+p}=A_pJ_m+B_pJ_{m+1}$, where $A_p$ and $B_p$ are polynomials in $1/x$ with rational coefficients. Here $B_1=1$, $B_2=2(m+1)/x$ and $B_{p+1}=2(m+p)B_p/x-B_{p-1}$, so the leading coefficient of $B_p$ is positive. At a common zero $J_{m+1}\ne0$, hence $B_p=0$ and $x$ is an algebraic number. A theorem of Siegel, used here without proof, states that the positive zeros of $J_m$ are not algebraic. The orbital degeneracy is therefore one for $m=0$ and two for $|m|\ge1$.

Near coincidences do occur. Among zeros below 30, the closest two of different order differ by $0.00011$ and belong to orders 1 and 11. The two levels are distinct. In the InGaAs wire treated below, the formula would put them near 3.4 eV, above the oxide barrier, so this near coincidence belongs to the ideal model.

An independent check expands the transverse states in 120 polynomials in $x$ and $y$ that vanish on the circle, without assuming angular separation. The lowest 15 states reproduce (\ref{result}) to a largest relative difference of $2.9\times10^{-9}$. They form the predicted singles and pairs, and within each pair $L_z$ has eigenvalues $\pm|m|\hbar$.

\section{The limit of many radial nodes}

At fixed $m$ and large $x$, the right side of (\ref{rec}) becomes small, so $J_{m+2}\approx-J_m$ and their zeros approach each other. Let $x_0$ be a zero of $J_m$. There (\ref{rec}) gives $J_{m+2}=2(m+1)J_{m+1}/x_0$, while (\ref{up}) applied to $J_{m+2}$ gives $J_{m+2}'\approx J_{m+1}$. One Newton step places the neighbouring zero of $J_{m+2}$ at
\begin{equation}
x_0-\frac{J_{m+2}}{J_{m+2}'}\approx x_0-\frac{2(m+1)}{x_0}.
\end{equation}
The squared zeros then differ by $4(m+1)$ to leading order. The zeros merge, but the energy separation tends to $4(m+1)E_R$ and does not close. For $m=0$ the estimate already serves for the lowest such pair of levels: the separation of $(|m|,n)=(0,2)$ and $(2,1)$ is $30.47-26.37=4.10$, against the leading value 4.

\section{Numbers for an InGaAs channel}

Take In$_{0.53}$Ga$_{0.47}$As, whose lowest conduction valley has a nearly isotropic mass, with $R=10$ nm and $m^*=0.043\,m_e$. The material parameters here and below are rough typical values. With $\hbar^2/2m_e=38.10$ meV\,nm$^2$,
\begin{equation}
E_R=\frac{38.10}{0.043\times10^2}=8.860\ {\rm meV}.
\end{equation}
The lowest level is $8.860\times5.783=51.2$ meV, or $0.0512$ eV. The first levels at $k_z=0$ are

\begin{center}
\begin{tabular}{ccccc}
$|m|,n$ & $j$ & $E$ (meV) & orbital & modes with spin\\
0,1 & 2.405 & 51.2 & 1 & 2\\
1,1 & 3.832 & 130.1 & 2 & 6\\
2,1 & 5.136 & 233.7 & 2 & 10\\
0,2 & 5.520 & 270.0 & 1 & 12
\end{tabular}
\end{center}

The last column counts all modes up to and including that level. The first spacing, 78.8 meV, is about three times $k_BT=25.9$ meV at 300 K. For a line density of $10^6$ cm$^{-1}$, Fermi--Dirac filling of these subbands puts the Fermi level about 16 meV above the first subband edge. The first subband holds about 83\% of the electrons and the second about 16\%, so at room temperature the channel is not a one-subband conductor.

\section{Corrections that keep the pairs}

\subsection*{Penetration into the oxide}
Let the barrier be $V=2500$ meV high with oxide mass $m_{\rm ox}=0.30\,m_e$, and let $\psi$ and $\psi'/m$ be continuous at $R$. For $E\ll V$ the outer function decays roughly as $e^{-\kappa(r-R)}$, where
\begin{equation}
\kappa=\frac{\sqrt{2m_{\rm ox}V}}{\hbar}=\sqrt{\frac{0.30\times2500}{38.10}}=4.44\ {\rm nm}^{-1}.
\end{equation}
Matching gives $\psi'(R)/m^*=-\kappa\psi(R)/m_{\rm ox}$. Continued in a straight line, the inner function would vanish at $R+\delta$, with
\begin{equation}
\delta=-\frac{\psi}{\psi'}=\frac{m_{\rm ox}}{m^*\kappa}=\frac{0.30}{0.043\times4.44}=1.57\ {\rm nm}.
\end{equation}
The decay length $1/\kappa$ is only 0.23 nm; the mass ratio makes $\delta$ seven times longer. Replacing $R$ by $R+\delta$ gives $51.24/1.157^2=38.3$ meV. Solving the matching condition gives 37.9 meV, which is 26\% below the hard-wall value.

\subsection*{Nonparabolic band}
In a two-band description with gap $E_g=740$ meV, the energy obeys $E(1+E/E_g)=\gamma$, where $\gamma$ is the parabolic energy. The positive root, written without cancellation, is
\begin{equation}
E=\frac{2\gamma}{1+\sqrt{1+4\gamma/E_g}} .
\end{equation}
For $\gamma=130.1$ meV this gives 112.9 meV. With the finite barrier included as well, and the wall mass taken as $m^*(1+E/E_g)$, the two lowest levels are 36.6 and 89.2 meV. Their spacing is 52.6 meV, one third less than the hard-wall spacing. At fixed line density and axial mass, this would move more electrons into the second subband.

\subsection*{Electron charge}
Spread the line density $N$ uniformly over the section. By Gauss's law the field at $r$ has magnitude $eNr/(2\pi\epsilon R^2)$, and integration from $r$ to $R$ gives the electron's potential energy
\begin{equation}
U(r)=U_0\left(1-\frac{r^2}{R^2}\right),\qquad U_0=\frac{e^2N}{4\pi\epsilon}.
\end{equation}
A surrounding gate of the same symmetry adds a constant. For a relative permittivity of about 14 (the program uses $\epsilon_r=13.9$) and $N=10^6$ cm$^{-1}$, $U_0=10.4$ meV and the surface field is 0.021 MV/cm. For this uniform charge the first spacing falls by 1.2 meV to first order, because the $m=0$ state lies closer to the axis, where $U$ is larger, and is raised more. The electrons' actual density is concentrated near the axis, which makes this electrostatic (Hartree) change larger, about 2.8 meV. Exchange is left out of it. At one electron per 10 nm of wire, unscreened first-order exchange lowers the $m=0$ edge more than the $|m|=1$ edge and widens the spacing by roughly 3 meV with a gate at the wall and 8 meV with no gate. The electrostatic estimate alone therefore does not fix the sign of the net change.

All three effects leave a radial problem that depends on $|m|$, so the orbital pairs stay intact.

\section{Corrections that split the pairs}

\subsection*{Anisotropic mass}
Let the inverse masses along $x$ and $y$ be $(1\pm a)/m^*$. The perturbation is $(\hbar^2a/2m^*)(k_x^2-k_y^2)$. For $\chi=f(r)\cos\phi$,
\begin{equation}
\partial_x\chi=f'\cos^2\phi+\frac fr\sin^2\phi,\qquad
\partial_y\chi=\left(f'-\frac fr\right)\sin\phi\cos\phi .
\end{equation}
The angular averages of $\cos^4\phi$ and $\sin^4\phi$ are $3/8$, and that of $\sin^2\phi\cos^2\phi$ is $1/8$. Hence
\begin{align}
\overline{(\partial_x\chi)^2+(\partial_y\chi)^2}&=\tfrac12\left(f'^2+f^2/r^2\right),\\
\overline{(\partial_x\chi)^2-(\partial_y\chi)^2}&=\tfrac14\left(f'^2+f^2/r^2\right)+\frac{ff'}{2r}.
\end{align}
After multiplication by $r\,dr$ the last term integrates to $\frac14[f^2]_0^R=0$. The difference is therefore half the sum, and $\langle k_x^2-k_y^2\rangle=k^2/2$. The $\sin\phi$ state, turned by $90^\circ$, gives $-k^2/2$. Reflection $y\to-y$ forbids mixing of the two. To first order
\begin{equation}
E_\pm=E\left(1\pm\frac a2\right),\qquad \Delta E_{|m|=1}=aE,
\end{equation}
where $E$ is the transverse energy of the pair.

With $k_\pm=k_x\pm ik_y$, the perturbation contains $k_x^2-k_y^2=\frac12(k_+^2+k_-^2)$ and changes $m$ by $\pm2$. Going from $-m$ to $+m$ takes $|m|$ such steps, so the pair cannot split before order $a^{|m|}$. Numerical diagonalization at $a=0.02$ gives $\Delta E/E=0.0200$ for $|m|=1$ and $0.0014$ for $|m|=2$. Doubling $a$ from 0.01 to 0.02 multiplies the latter splitting by 3.97, close to the quadratic value 4.

For a mass ratio of 5, with the lighter mass in $E_R$, the five lowest transverse energies are 3.41, 5.69, 8.79, 11.50 and 12.75 in units of $E_R$. No pairs remain among them.

\subsection*{An out-of-round section}
An ellipse with semi-axes $R(1\pm s)$ becomes a circle under $x=(1+s)x'$, $y=(1-s)y'$. The inverse masses are then multiplied by $(1\pm s)^{-2}\approx1\mp2s$, so $|a|\approx2s$. For semi-axes of 10.5 and 9.5 nm, $s=0.05$, and the first-order splitting of the $|m|=1$ pair is $0.10\times130.1=13.0$ meV. Diagonalization gives 13.1 meV, and 7.0 meV for the $|m|=2$ pair.

\subsection*{Spin--orbit coupling}
For an estimate, add $\lambda(1/r)(dV/dr)(L_z/\hbar)\sigma_z$ with $\lambda=0.3$ nm$^2$. Its sign depends on whether spin and rotation are parallel, so the four states of $|m|=1$ form two pairs separated by $2\lambda\langle V'\rangle/R$. If the mass is the same on both sides of a high wall, the mean wall force is $\langle V'\rangle=-dE/dR=2E/R$, because $E\propto R^{-2}$. The separation is
\begin{equation}
\frac{4\lambda E}{R^2}=\frac{4\times0.3\times130.1}{100}\approx1.6\ {\rm meV}.
\end{equation}
The heavier oxide mass makes the wave function larger at the wall. For a high barrier the matching condition above gives $V\psi(R)^2=(m_{\rm ox}/m^*)\,\hbar^2\psi'(R)^2/2m^*$, so the mean force, and with it the separation, grows by a factor that approaches $m_{\rm ox}/m^*\approx7$. At $V=2500$ meV this limit is not reached: the factor is about 4.2 and the separation about 6.6 meV, so the value for equal masses is several times too small. It is rough also because the semiconductor's $\lambda$ is used up to the wall and the oxide's own contribution is left out.

\section{Comparison with a real channel}

Gate-all-around InGaAs transistors have been made with wire widths of a few tens of nanometres and less, so a 20 nm diameter is realistic. The chosen line density is low for a device that is fully on: divided by the circumference it is $1.6\times10^{11}$ cm$^{-2}$, whereas strong inversion means $10^{12}$ cm$^{-2}$ or more. At ten times the density $U_0$ would be about 104 meV, larger than the first spacing, and a self-consistent potential would be needed. For this InGaAs wire, the largest single-particle change of the lowest energy found above comes from replacing the hard wall by a finite barrier, which lowers it by about a quarter. At the chosen line density the electrostatic shift of that level relative to the wire surface is of similar size, 8 meV for uniform charge and about 13 meV for the actual density, but most of it is common to the subbands and its constant part depends on the gate. In the hard-wall model, a 5\% distortion of the section splits the first pair by half of $k_BT$. The numerical output below lists the main values used.

\section*{Calculated quantities}
\begin{verbatim}
radius R = 10.0 nm; mass = 0.043 m_e; T = 300 K
hbar^2/(2 m_e) = 38.100 meV nm^2
energy unit hbar^2/(2 mass R^2) = 8.8604 meV
|m| n  zero j   j^2      E (meV)  orbital deg.  modes with spin
 0  1  2.4048   5.7832    51.24  1  2
 1  1  3.8317  14.6820   130.09  2  6
 2  1  5.1356  26.3746   233.69  2  10
 0  2  5.5201  30.4713   269.99  1  12
 3  1  6.3802  40.7065   360.68  2  16
 1  2  7.0156  49.2185   436.10  2  20
polynomial basis: 120 functions, 15 states checked
largest relative energy difference = 2.9e-09
closest zeros of different order below 30: gap 0.00011, orders 1 and 11
first spacing E11-E01 = 78.85 meV; kT = 25.85 meV
a=0.02: |m|=1 splitting/E = 0.02000
a=0.02: |m|=2 splitting/E = 0.001406
|m|=2 splitting ratio, a=0.02 to a=0.01: 3.973
gap = 740 meV; barrier = 2500 meV; oxide mass = 0.30 m_e
E (meV): hard wall, finite wall, nonparabolic, both
 |m|=0 n=1: 51.2, 37.9, 48.1, 36.6
 |m|=1 n=1: 130.1, 97.1, 112.9, 89.2
 |m|=2 n=1: 233.7, 176.0, 186.6, 152.2
 |m|=0 n=2: 270.0, 205.5, 210.3, 173.6
line density = 1.0e+06 per cm; eps_r = 13.9
charge: centre-to-surface energy drop U0 = 10.36 meV
charge: change of first spacing = -1.19 meV
charge: surface field = 0.0207 MV/cm
Fermi level above E01 = 16.41 meV
electron share: first 83.4 %, second 16.2 %
oval semi-axes = 10.5 and 9.5 nm
oval: |m|=1 splitting = 13.07 meV (first order 13.01 meV)
oval: |m|=2 splitting = 6.95 meV
spin-orbit lambda = 0.3 nm^2; |m|=1 splitting about 1.6 meV
mass ratio 5, lowest scaled energies: 3.408, 5.687, 8.785, 11.501, 12.749
\end{verbatim}
